# Voltage hysteresis of a ferroelectric–dielectric stack near its stability boundary: a numerical check

```python
"""
Result under test: a uniform quartic ferroelectric in series with a linear
dielectric has the slow-sweep voltage hysteresis width
    width = 4 A^(3/2) / (3 sqrt(3 B)),  A = alpha L - t_d/(e0 eps_d),  B = beta L,
    L = t_f + t_d eps_b/eps_d,
which near the critical dielectric thickness t_crit follows delta^(3/2),
delta = 1 - t_d/t_crit.
Symbols: ferroelectric energy density U = -alpha P^2/2 + beta P^4/4, thickness
t_f, background permittivity eps_b; dielectric thickness t_d, permittivity eps_d;
u = alpha e0 eps_b; P polarization; V applied voltage. SI units inside;
engineering units in the printed output.
"""
import numpy as np
from scipy.constants import epsilon_0 as e0, e as q, hbar, m_e, k as k_B
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ai_zeros

# Rough typical values: hafnium zirconium oxide film on alumina
P0, Ec = 0.20, 2.0e8            # spontaneous polarization, intrinsic coercive field
t_f, t_d = 20e-9, 5e-9
eps_b, eps_d = 10.0, 9.0
alpha = 1.5 * np.sqrt(3) * Ec / P0
beta = alpha / P0**2


def fields(P, V, td, eb=eps_b):
    """Fields in both layers from Kirchhoff's and Gauss's laws."""
    matrix = np.array([[t_f, td], [e0 * eb, -e0 * eps_d]])
    return np.linalg.solve(matrix, np.array([V + 0 * P, -P]))


def energy(P, V, td, a=alpha, eb=eps_b):
    """Energy per area at fixed voltage, including the work of the source."""
    Ef, Ed = fields(P, V, td, eb)
    D = e0 * eps_d * Ed
    film = -a * P**2 / 2 + beta * P**4 / 4 + e0 * eb * Ef**2 / 2
    return t_f * film + td * e0 * eps_d * Ed**2 / 2 - V * D


def count_minima(V, low, high, td, a=alpha, eb=eps_b):
    g = energy(np.linspace(low, high, 20001), V, td, a, eb)
    return int(np.sum((g[1:-1] < g[:-2]) & (g[1:-1] < g[2:])))


def measured_width(td, a=alpha):
    """Width from the voltages at which each metastable minimum vanishes."""
    span = 1.5 * np.sqrt(a / beta)
    v_max = 0.6 * a**1.5 / np.sqrt(beta) * t_f
    limits = []
    for sign, low, high in ((1, -span, 0.0), (-1, 0.0, span)):
        v_in, v_out = 0.0, v_max
        assert count_minima(0.0, low, high, td, a) == 1
        assert count_minima(sign * v_out, low, high, td, a) == 0
        for _ in range(42):
            v = (v_in + v_out) / 2
            if count_minima(sign * v, low, high, td, a):
                v_in = v
            else:
                v_out = v
        limits.append(sign * v_in)
    return limits[0] - limits[1]


# Derived quantities
u = alpha * e0 * eps_b
t_crit = alpha * t_f * e0 * eps_d / (1 - u)
delta = 1 - t_d / t_crit
L = t_f + t_d * eps_b / eps_d
A = alpha * L - t_d / (e0 * eps_d)
B = beta * L
P_s = np.sqrt(A / (3 * B))
P_r = np.sqrt(A / B)
width = 4 * A**1.5 / (3 * np.sqrt(3 * B))
V_c = width / 2


def reduced_width(d):
    return 2 * Ec * t_f * d**1.5 * np.sqrt((1 - u) / (1 - u * d))


def V_eq(P):
    return -A * P + B * P**3


# Slope of the energy against the derived equilibrium voltage
step = 1e-5
slope = (energy(0.03 + step, 0.05, t_d) - energy(0.03 - step, 0.05, t_d)) / (2 * step)
assert abs(slope / (t_f / L * (V_eq(0.03) - 0.05)) - 1) < 1e-4

# Stability boundary, and its absence when u > 1
assert count_minima(0.0, -0.3, 0.3, 0.999 * t_crit) == 2
assert count_minima(0.0, -0.3, 0.3, 1.001 * t_crit) == 1
assert alpha * e0 * 60 > 1
assert count_minima(0.0, -0.3, 0.3, 1000 * t_f, eb=60.0) == 2

# Width of the example and the state reached after the jump
width_measured = measured_width(t_d)
assert abs(width_measured / width - 1) < 1e-4
grid = np.linspace(0.0, 0.3, 30001)
P_land = grid[np.argmin(energy(grid, V_c, t_d))]
assert abs(P_land - 2 * P_s) < 2e-5

# Power law in the distance from the boundary
table = []
for d in (1.0, 0.5, 0.1, 0.01, 0.001):
    w1 = measured_width(t_crit * (1 - d))
    w2 = measured_width(t_crit * (1 - 0.8 * d))
    exponent = np.log(w1 / w2) / np.log(1 / 0.8)
    middle = u * d * np.sqrt(0.8)
    predicted = 1.5 + middle / (2 * (1 - middle))
    assert abs(w1 / reduced_width(d) - 1) < 2e-4
    assert abs(exponent - predicted) < 2e-3
    table.append((d, w1, reduced_width(d), exponent, predicted))
assert abs(table[-1][3] - 1.5) < 2e-3

# Exact three-halves law in alpha at fixed thicknesses
alpha_c = t_d / (e0 * eps_d * L)
for x in (0.01, 0.04, 0.5):
    law = 4 * L * (x * alpha_c)**1.5 / (3 * np.sqrt(3 * beta))
    assert abs(measured_width(t_d, alpha_c * (1 + x)) / law - 1) < 2e-4

# Finite sweep rate: damped polarization dynamics
rho, rate = 10.0, 1.0e3         # chosen damping (ohm m) and sweep rate (V/s)
per_V = fields(0.0, 1.0, t_d)[0]
per_P = fields(1.0, 0.0, t_d)[0]


def switching_voltage(r):
    def motion(t, y):
        P = y[0]
        return [(per_V * r * t + per_P * P + alpha * P - beta * P**3) / rho]

    def crossing(t, y):
        return y[0]
    crossing.terminal = True
    run = solve_ivp(motion, (0, 3 * V_c / r), [-P_r], method="LSODA",
                    events=crossing, rtol=1e-9, atol=1e-13,
                    max_step=V_c / r / 200)
    assert len(run.t_events[0]) == 1
    return r * run.t_events[0][0]


def delay_formula(r):
    return -ai_zeros(1)[0][0] * ((rho * L * r)**2 / (3 * B * P_s))**(1 / 3)


slow = rate / 1000
assert abs((switching_voltage(slow) - V_c) / delay_formula(slow) - 1) < 0.05
width_swept = 2 * switching_voltage(rate)

# Breakdown and tunnelling in the dielectric
E_break = 1.0e9                 # rough breakdown field of thin alumina
Ef_land, Ed_land = fields(2 * P_s, V_c, t_d)
P_break = brentq(lambda P: fields(P, V_eq(P), t_d)[1] - E_break, P_s, 1.0)
V_break = V_eq(P_break)
barrier, mass = 3.0 * q, 0.3 * m_e  # rough barrier height and tunnelling mass
V_layer = Ed_land * t_d


def action(w):
    """WKB exponent for an electron at energy w below the Fermi level."""
    top = barrier + w
    rest = max(top - q * V_layer, 0.0)
    return 4 * np.sqrt(2 * mass) * (top**1.5 - rest**1.5) / (3 * hbar * q * Ed_land)


w_test = 0.2 * q
x_end = min(t_d, (barrier + w_test) / (q * Ed_land))
direct = quad(lambda s: 2 * x_end / hbar * np.sqrt(
    2 * mass * max(barrier + w_test - q * Ed_land * s * x_end, 0.0)), 0, 1)[0]
assert abs(direct / action(w_test) - 1) < 1e-5
integral = quad(lambda x: x * np.exp(-action(x * q)), 0, V_layer, epsabs=0)[0]
J_tunnel = q * m_e / (2 * np.pi**2 * hbar**3) * q**2 * integral
leak_time = e0 * eps_d * Ed_land / J_tunnel
loop_time = width / rate

# Thermal switching of a uniform element
T = 300.0
barrier_area = energy(0.0, 0.0, t_d) - energy(P_r, 0.0, t_d)
assert abs(barrier_area / (t_f / L * A**2 / (4 * B)) - 1) < 1e-8
area_40kT = 40 * k_B * T / barrier_area

# Lateral modulation (domains)
g = 1.0e-10                     # chosen gradient stiffness, m^3/F


def depolarization(k):
    return 1 / (e0 * k * t_f * (eps_b / np.tanh(k * t_f) + eps_d / np.tanh(k * t_d)))


def depolarization_poisson(k, n_f=2000, n_d=500):
    """Finite-difference potential of a unit modulated interface charge."""
    h = t_f / n_f
    assert abs(h * n_d / t_d - 1) < 1e-12
    eps = e0 * np.r_[np.full(n_f, eps_b), np.full(n_d, eps_d)]
    bands = np.zeros((3, n_f + n_d - 1))
    bands[1] = (eps[:-1] + eps[1:]) * (1 / h + k**2 * h / 2)
    bands[0, 1:] = bands[2, :-1] = -eps[1:-1] / h
    charge = np.zeros(n_f + n_d - 1)
    charge[n_f - 1] = 1.0
    return solve_banded((1, 1), bands, charge)[n_f - 1] / t_f


for k in (1e7, 1e8, 1e9):
    assert abs(depolarization_poisson(k) / depolarization(k) - 1) < 1e-4
N0 = t_d / (e0 * eps_d * L)
g_needed = N0 * (eps_b * t_f**2 + eps_d * t_f * t_d) / (3 * (eps_b + eps_d * t_f / t_d))
ks = np.logspace(6, 10, 2000)
assert np.all(depolarization(ks) + 1.02 * g_needed * ks**2 > N0)
assert np.any(depolarization(ks) + 0.98 * g_needed * ks**2 < N0)
best = minimize_scalar(lambda s: (depolarization(10**s) + g * 10**(2 * s)) / alpha,
                       bounds=(7, 10), method="bounded")
k_dom = 10**best.x
P_dom = np.sqrt((1 - best.fun) / 3) * P0
curvature = -alpha + 3 * beta * P_r**2
stiff_uniform = curvature + N0
stiff_domain = curvature + depolarization_poisson(k_dom) + g * k_dom**2
assert stiff_uniform > 0 > stiff_domain

print("INPUTS (rough typical or chosen values)")
print(f"spontaneous polarization P0 = {P0*100:.1f} uC/cm2")
print(f"intrinsic coercive field Ec = {Ec/1e8:.2f} MV/cm")
print(f"thicknesses t_f = {t_f*1e9:.1f} nm, t_d = {t_d*1e9:.1f} nm")
print(f"relative permittivities eps_b = {eps_b:.1f}, eps_d = {eps_d:.1f}")
print("DERIVED")
print(f"alpha = {alpha/1e10:.4f} MV cm/uC")
print(f"beta = {beta/1e14:.4e} MV cm^5/uC^3")
print(f"film permittivity in the well = {eps_b + 1/(2*alpha*e0):.1f}")
print(f"u = {u:.4f}")
print(f"critical dielectric thickness = {t_crit*1e9:.3f} nm")
print(f"delta = {delta:.5f}")
print(f"L = {L*1e9:.3f} nm")
print(f"A = {A/100:.5f} V cm2/uC")
print(f"B = {B/1e6:.4e} V cm^6/uC^3")
print(f"fold polarization P_s = {P_s*100:.3f} uC/cm2")
print(f"polarization after jump = {P_land*100:.3f} uC/cm2")
print(f"zero-bias polarization P_r = {P_r*100:.3f} uC/cm2")
print(f"switching voltage V_c = {V_c*1e3:.2f} mV")
print(f"width, closed form = {width*1e3:.2f} mV")
print(f"width, from vanishing minima = {width_measured*1e3:.2f} mV")
print(f"width without dielectric = {2*Ec*t_f:.3f} V")
pure = 2 * Ec * t_f * np.sqrt(1 - u) * delta**1.5
print(f"pure 3/2 law = {pure*1e3:.2f} mV, error {100*(pure/width-1):.2f} %")
print("delta | width measured, formula (mV) | exponent measured, formula")
print("(exponent taken between 0.8 delta and delta)")
for d, w, f, x, p in table:
    print(f"{d:.3f} | {w*1e3:.4f}, {f*1e3:.4f} | {x:.4f}, {p:.4f}")
print("NEGLECTED EFFECTS")
print(f"drop of alpha that closes the loop = {100*(1-alpha_c/alpha):.2f} %")
print(f"film field after jump = {Ef_land/1e8:.2f} MV/cm")
print(f"dielectric field after jump = {Ed_land/1e8:.2f} MV/cm")
print(f"rough breakdown field = {E_break/1e8:.1f} MV/cm")
print(f"applied voltage at that field = {V_break:.2f} V")
print(f"tunnel barrier = {barrier/q:.1f} eV, mass = {mass/m_e:.1f} m_e")
print(f"tunnel current density = {J_tunnel/1e4:.1e} A/cm2")
print(f"leakage time = {leak_time:.1e} s, loop time = {loop_time:.1e} s")
print(f"damping = {rho:.0f} ohm m, sweep rate = {rate/1e3:.1f} V/ms")
print(f"width at this rate = {width_swept*1e3:.2f} mV")
print(f"width from delay formula = {(width+2*delay_formula(rate))*1e3:.2f} mV")
print(f"zero-bias barrier = {barrier_area/q*1e-18:.5f} eV/nm2")
print(f"area with 40 kT barrier at {T:.0f} K = {area_40kT*1e18:.1f} nm2")
print(f"gradient stiffness chosen = {g:.1e} m3/F")
print(f"stiffness needed for uniform switching = {g_needed:.1e} m3/F")
print(f"softest period of depth-constant domains = {2*np.pi/k_dom*1e9:.2f} nm")
print(f"uniform state stable against depth-constant domains above {P_dom*100:.2f} uC/cm2")
print(f"zero-bias stiffness/alpha: uniform {stiff_uniform/alpha:.3f}, "
      f"domains {stiff_domain/alpha:.3f}")
print("success")
```

Running it gives:

```
INPUTS (rough typical or chosen values)
spontaneous polarization P0 = 20.0 uC/cm2
intrinsic coercive field Ec = 2.00 MV/cm
thicknesses t_f = 20.0 nm, t_d = 5.0 nm
relative permittivities eps_b = 10.0, eps_d = 9.0
DERIVED
alpha = 0.2598 MV cm/uC
beta = 6.4952e-04 MV cm^5/uC^3
film permittivity in the well = 31.7
u = 0.2300
critical dielectric thickness = 5.378 nm
delta = 0.07025
L = 25.556 nm
A = 0.03650 V cm2/uC
B = 1.6599e-03 V cm^6/uC^3
fold polarization P_s = 2.707 uC/cm2
polarization after jump = 5.415 uC/cm2
zero-bias polarization P_r = 4.690 uC/cm2
switching voltage V_c = 65.89 mV
width, closed form = 131.78 mV
width, from vanishing minima = 131.78 mV
width without dielectric = 8.000 V
pure 3/2 law = 130.71 mV, error -0.81 %
delta | width measured, formula (mV) | exponent measured, formula
(exponent taken between 0.8 delta and delta)
1.000 | 7999.9999, 8000.0000 | 1.6300, 1.6295
0.500 | 2638.2295, 2638.2295 | 1.5575, 1.5573
0.100 | 224.5836, 224.5836 | 1.5105, 1.5105
0.010 | 7.0279, 7.0279 | 1.5010, 1.5010
0.001 | 0.2220, 0.2220 | 1.5001, 1.5001
NEGLECTED EFFECTS
drop of alpha that closes the loop = 5.50 %
film field after jump = -1.30 MV/cm
dielectric field after jump = 5.35 MV/cm
rough breakdown field = 10.0 MV/cm
applied voltage at that field = 1.15 V
tunnel barrier = 3.0 eV, mass = 0.3 m_e
tunnel current density = 7.3e-08 A/cm2
leakage time = 5.8e+01 s, loop time = 1.3e-04 s
damping = 10 ohm m, sweep rate = 1.0 V/ms
width at this rate = 135.39 mV
width from delay formula = 135.45 mV
zero-bias barrier = 0.00980 eV/nm2
area with 40 kT barrier at 300 K = 105.5 nm2
gradient stiffness chosen = 1.0e-10 m3/F
stiffness needed for uniform switching = 8.7e-08 m3/F
softest period of depth-constant domains = 5.51 nm
uniform state stable against depth-constant domains above 10.64 uC/cm2
zero-bias stiffness/alpha: uniform 0.110, domains -0.685
success
```
